# The switching force in a blended pair potential and energy conservation

Let two atoms have the constant energy $C>0$ when they are close together and zero energy when they are far apart, and join the two values smoothly by writing $V(r)=[1-S(r)]\,C$. The switch $S$ rises from 0 at small separation $r$ to 1 at large separation. Each of the two joined energies is constant, so neither has a slope, and a program that blends the two forces with the weights $1-S$ and $S$ finds no force at all. The atoms approach at constant speed and their kinetic energy $K$ stays fixed, yet their potential energy rises from 0 to $C$. The sum $K+V$ has grown by $C$ with nothing to supply it. What is missing is the slope of the switch itself: the energy $V$ is a hill of height $C$, and its true force $-V'=C\,S'$ repels the atoms on the way in.

The case shows a second thing. When the atoms separate again, $V$ returns to zero and so does the error. The incomplete motion even conserves an energy of its own, namely $K$. Both features survive for any two pair potentials joined by a switch that depends only on the pair's own distance.

Collision cascades need such a blend because potentials made for a crystal near equilibrium are often unreliable at the short distances reached by a fast recoil. Let $V_R(r)$ be a repulsive core for close encounters and $V_E(r)$ the equilibrium pair potential. Their blend is

$$V(r)=[1-S(r)]\,V_R(r)+S(r)\,V_E(r),$$

with $S=0$ for $r\le r_1$ and $S=1$ for $r\ge r_2$. If $r_2$ lies below every pair distance that thermal motion reaches in the crystal, the blend leaves its equilibrium properties untouched. A convenient switch uses $u=(r-r_1)/(r_2-r_1)$ inside the window:

$$S=10u^3-15u^4+6u^5,\qquad S'=\frac{30u^2-60u^3+30u^4}{r_2-r_1}=\frac{30\,u^2(1-u)^2}{r_2-r_1}.$$

A prime means a derivative with respect to the function's argument. Both $S'$ and $S''$ vanish at the two ends, so the force and its first derivative are continuous there.

The nuclei move classically, without friction or external forces. A positive radial force $F$ is repulsive, and $F=-V'$. The product rule acts on both factors of each term:

$$V'=(1-S)V_R'-S'V_R+S\,V_E'+S'V_E.$$

Changing the sign and collecting the terms with $S'$ gives

$$F=F_{\rm mix}+F_{\rm sw},$$

$$F_{\rm mix}=-(1-S)V_R'-S\,V_E',\qquad F_{\rm sw}=S'\,(V_R-V_E).$$

The first part is the weighted mean of the two original forces. The second is the extra force from the switch gradient. Since $S'\ge0$, it is repulsive where the core lies above the equilibrium potential and attractive where it lies below. It depends on the energies themselves and not on their slopes, a fact that will matter for the choice of energy zero.

For atoms at $\mathbf r_i$ and $\mathbf r_j$, with $r=|\mathbf r_i-\mathbf r_j|$, the gradient of $r$ with respect to $\mathbf r_i$ is the unit vector $\hat{\mathbf r}=(\mathbf r_i-\mathbf r_j)/r$. The force on $i$ is therefore $F\hat{\mathbf r}$, and that on $j$ is $-F\hat{\mathbf r}$. Leaving out $F_{\rm sw}$ changes the size of these forces but not their opposition or their direction along the line of centres. Total momentum and angular momentum are still conserved, so neither reveals the omission.

The energy does. Let $\mu$ be the reduced mass and $\mathbf v$ the relative velocity, so that $K=\tfrac12\mu v^2$ is the kinetic energy of relative motion. For any radial force $f$ that drives the motion, $\mu\dot{\mathbf v}=f\hat{\mathbf r}$, and because $\hat{\mathbf r}\cdot\mathbf v=\dot r$,

$$\frac{d}{dt}(K+V)=\mu\,\mathbf v\cdot\dot{\mathbf v}+V'\dot r=(f+V')\,\dot r .$$

With the full force, $f=-V'$ and the rate is zero. With the incomplete force, $f=F_{\rm mix}$, while $V'=-F_{\rm mix}-F_{\rm sw}$. Then

$$\frac{d}{dt}(K+V)=-F_{\rm sw}\,\dot r=-S'\,(V_R-V_E)\,\dot r .$$

During an approach $\dot r<0$, so $K+V$ grows wherever $V_R>V_E$: a repulsion that should have slowed the atoms is absent. To integrate the rate, define

$$G(r)=\int_r^\infty S'(x)\,[V_R(x)-V_E(x)]\,dx,\qquad G'(r)=-F_{\rm sw}(r).$$

The minus sign comes from differentiating at the lower limit. The rate is now $G'\dot r=dG/dt$, and hence

$$(K+V)_t-(K+V)_0=G(r(t))-G(r(0)).$$

Beyond $r_2$ the function $G$ is zero. Inside $r_1$ it has the constant value

$$D=\int_{r_1}^{r_2}S'\,(V_R-V_E)\,dr .$$

Since $\int S'dr=1$, $D$ is the mean of $V_R-V_E$ over the window with weight $S'$. A pair that starts outside and penetrates to $r<r_1$ has gained $D$ in $K+V$, whatever its speed. A pair that turns back inside the window gains the smaller or larger amount $G$ at its turning point, according to the sign of the remaining part of the integral.

The statement that omission breaks energy conservation thus needs a qualification. Define $W=V-G$. Its slope is

$$W'=V'-G'=(-F_{\rm mix}-F_{\rm sw})+F_{\rm sw}=-F_{\rm mix}.$$

The incomplete radial force is conservative, but its potential is $W$ instead of $V$, and its motion conserves $K+W$. What fails is the conservation of $K+V$, the energy of the model one meant to simulate. Beyond $r_2$ the two potentials agree, while inside $r_1$ one has $W=V_R-D$. The simulated atoms have a core displaced by $-D$. In the opening case $G=C(1-S)=V$, so $W=0$, as found there.

This displacement has consequences for the path. Let the total energy of a head-on collision be $E$, and let the turning point $r_t$ lie inside $r_1$. The kinetic energy vanishes there, so

$$V_R(r_t)=E\quad\text{(full force)},\qquad V_R(r_t)=E+D\quad\text{(switching force omitted)}.$$

For $D>0$ the incomplete force lets the atoms come closer. After they part, $G$ is zero again and the exit speed is right. A comparison of energies before and after the collision would therefore miss the error.

Two limits help to judge possible remedies. If the window shrinks around a distance $r_c$, the weight $S'$ concentrates there and $D\to V_R(r_c)-V_E(r_c)$. The step remains unless the two curves meet at $r_c$. Meanwhile the peak of $S'$, at $u=\tfrac12$, is $30/16=1.875$ divided by the width, so the required force becomes tall and narrow and needs a shorter time step. If instead the window is placed so that positive and negative parts of $V_R-V_E$ cancel, then $D=0$, but $G$ still differs from zero within the window. This requires curves that cross, and those used below for NaCl do not cross at any distance up to the neighbour distance. The omission is harmless throughout if $V_R=V_E$ wherever $S'\ne0$.

The extra force also makes the relation between the two energy zeros matter. Adding a constant $c$ to $V_R$ leaves $V_R'$ and $F_{\rm mix}$ unchanged, but it adds $cS'$ to $F_{\rm sw}$ and $c\int S'dr=c$ to $D$. Before blending, both potentials must refer to the same separated state.

For many atoms, sum $V$ over pairs. The power delivered by the incomplete forces is

$$\sum_i\mathbf v_i\cdot\mathbf F_i=\sum_{i<j}F_{\rm mix}(r_{ij})\,\hat{\mathbf r}_{ij}\cdot(\mathbf v_i-\mathbf v_j)=\sum_{i<j}F_{\rm mix}(r_{ij})\,\dot r_{ij},$$

because the forces on the two members of a pair are opposite. The argument for one pair then holds term by term, and the error in $K+V$ is $\sum_{i<j}[G(r_{ij}(t))-G(r_{ij}(0))]$. It counts the pairs that are close at the moment. It does not accumulate from one collision to the next.

Now take a 300 eV sodium recoil that strikes a neighbouring chlorine in solid NaCl, with the two treated as an isolated pair. In atomic units the core is the Ziegler–Biersack–Littmark potential,

$$V_R=\frac{Z_1Z_2}{r}\,\phi\!\left(\frac ra\right),\qquad a=\frac{0.8853}{Z_1^{0.23}+Z_2^{0.23}},$$

$$\phi(x)=0.18175e^{-3.1998x}+0.50986e^{-0.94229x}+0.28022e^{-0.4029x}+0.02817e^{-0.20162x}.$$

With $Z_1=11$ and $Z_2=17$ the screening length is $a=0.128$ Å. The equilibrium potential describes ions of charge $\pm1$ with a Born–Mayer repulsion:

$$V_E=-\frac1r+A\,e^{-r/\rho}.$$

The range $\rho=0.32$ Å and the neighbour distance $r_0=2.8$ Å are rough typical values. The strength $A$ follows from the lattice. With Madelung constant $M=1.7476$ and repulsion between the six nearest neighbours, the energy per ion pair is $-M/r+6Ae^{-r/\rho}$. Setting its derivative to zero at $r_0$ gives

$$\frac{M}{r_0^2}-\frac{6A}{\rho}e^{-r_0/\rho}=0,\qquad A=\frac{M\rho}{6r_0^2}\,e^{r_0/\rho},$$

which is 1080 eV. This $V_E$ cannot serve as a core for collisions of arbitrary energy: it reaches a maximum of 663 eV at 0.073 Å and then falls without limit as the Coulomb attraction wins.

The window runs from 0.8 to 1.6 Å. At its middle, $r=1.2$ Å, $S=\tfrac12$, $V_R=24.22$ eV and $V_E=13.41$ eV, so $V=\tfrac12(24.22+13.41)=18.8$ eV. The slope of the switch is $1.875/0.8=2.34$ Å$^{-1}$, and

$$F_{\rm sw}=2.34\times(24.22-13.41)=25.3\ \text{eV/Å}.$$

The mixed force there is 75.7 eV/Å, so the extra term supplies a quarter of the total of 101 eV/Å. It is no small correction to the force in this window.

The integral over the window gives

$$D=11.97\ \text{eV}=0.440\ \text{hartree}.$$

This exceeds the 10.81 eV by which the curves differ at the midpoint, because the difference rises more steeply inward than it falls outward. At 1.0 and 1.4 Å, which carry equal weight, it is 16.12 and 9.33 eV, with a mean of 12.7 eV. For a window from 1.15 to 1.25 Å the step is 10.83 eV, close to the midpoint value, as the narrow limit requires.

The recoil energy must be converted to relative motion. With the chlorine at rest, the relative speed is the sodium speed, and the kinetic energy scales as $\mu/m_{\rm Na}=m_{\rm Cl}/(m_{\rm Na}+m_{\rm Cl})$:

$$K_0=300\times\frac{35.45}{22.99+35.45}=182.0\ \text{eV}.$$

The pair energy at 2.8 Å brings the total to $E=177.0$ eV. Integrating the head-on collision with the full force keeps $K+V$ constant to $4\times10^{-6}$ eV. Without the switching force the largest error is 11.97 eV, equal to $D$ and 6.8 % of $E$; after the atoms have separated to 2.8 Å it has vanished to within $2\times10^{-7}$ eV. The turning point moves from 0.687 to 0.673 Å, where $V_R$ equals $177.0+12.0=189.0$ eV.

A collision with an impact parameter of 0.40 Å, at the same energy, shows what the restored energy balance hides. Between entry and exit at 2.8 Å the relative velocity turns through 95.2° with the full force and 94.4° without the extra term. The exit speed is the same, but the direction is not, and the next collision would start from a different path.

A shorter time step separates this fault from an ordinary integration error. With the velocity Verlet method and the full force, the largest error of the head-on collision falls from 0.0019 to 0.0005 eV when the step is halved from 0.010 to 0.005 fs, a factor of four as expected for a second-order method. Without the switching force it stays at about 12.0 eV for both steps.

The reversible character of the error depends on each switch being a function of its own pair distance. Suppose that the switch for a pair at distance $r$ is controlled by an independent distance $s$, such as that to a third atom:

$$U(r,s)=[1-S(s)]V_R(r)+S(s)V_E(r).$$

The full forces along the two coordinates are

$$F_r=-[1-S(s)]V_R'(r)-S(s)V_E'(r),\qquad F_s=S'(s)[V_R(r)-V_E(r)].$$

Omitting the switch gradient now removes $F_s$ entirely. A force with components $(F_r,0)$ can come from a potential only if $\partial F_r/\partial s=0$, but here

$$\frac{\partial F_r}{\partial s}=S'(s)\,[V_R'(r)-V_E'(r)],$$

which is in general not zero. To find the work, take a rectangular loop: $r$ goes from $r_a$ to $r_b$ at $s_{\rm out}$, $s$ changes to $s_{\rm in}$, $r$ returns to $r_a$, and $s$ returns to $s_{\rm out}$. Write $g=V_R-V_E$, so that $F_r=-V_R'+S(s)\,g'$. The $V_R'$ terms cancel between the two $r$ legs, and the $s$ legs contribute nothing without $F_s$. What remains is

$$\oint F_r\,dr=[S(s_{\rm out})-S(s_{\rm in})]\,[g(r_b)-g(r_a)].$$

With $r_a=1.0$, $r_b=1.5$, $s_{\rm out}=1.7$ and $s_{\rm in}=0.7$ Å, the first bracket is 1 and the work is $-7.17$ eV per circuit; reversing the circuit gives $+7.17$ eV. The restored $F_s$ contributes $-g(r_b)$ on the inward $s$ leg and $+g(r_a)$ on the outward one, which cancels the loss. In this case there is no substitute potential $W$, and energy can be lost or created around a closed path.

The value of $D$ belongs to the chosen curves and window and is not a measurable property of NaCl. A recoil of a few hundred electronvolts is a reasonable size for a collision within a cascade, but in the solid the pair is not isolated. Moving the sodium from its site to the turning distance from the chlorine site, with all other ions frozen, changes its energy in their field by 5.3 eV, or 3 % of $E$. The Lindhard–Scharff formula gives a rough electronic loss of 5.5 eV if the sodium is taken to cover the whole relative path in and out at its initial speed. Along the actual paths the same formula gives about 2.8 eV for the sodium, which travels a shorter distance and slows down, and about 2.4 eV for the recoiling chlorine. Near closest approach the electron density is far above the crystal mean used here, which would raise the loss. The value is therefore only a rough size. The thermal energy $\tfrac32k_BT$ at 300 K is 0.039 eV and negligible beside these. Such effects change the energy of the collision, but they do not alter $D$ for given curves.

The assumed charges do alter it. The core potential vanishes for separated neutral atoms, while $V_E$ vanishes for separated ions. Hartree–Fock calculations in the def2-TZVP basis put the neutral atoms 2.80 eV below the ions. This basis lacks the diffuse functions that Cl⁻ needs, and adding them reduces the value to about 2.6 eV. The calculations also omit electron correlation; the measured ionization energy of sodium and electron affinity of chlorine give only about 1.5 eV, so the shift used here is illustrative. Placing $V_R$ on the ionic scale by that constant lowers $D$ to 9.2 eV, or to 9.4 eV with the diffuse functions. With all electrons in doubly occupied orbitals, the same level of theory gives a pair energy of 22.6 eV at 1.2 Å, against 18.8 eV for the blend, and 0.9 against $-1.7$ eV at 1.6 Å. Larger bases with diffuse functions give 22.6 to 22.8 eV and about 1.2 eV. The shift of $-2.80$ eV lowers the blend at 1.2 Å by half its size, to 17.4 eV, further from these values. At 1.2 Å, however, the closed-shell solution is unstable once the double-occupancy restriction is lifted, so within this basis 22.6 eV is only an upper bound to the Hartree–Fock pair energy and the size of the disagreement there is not settled. At 1.6 Å, where $S=1$, the constant added to $V_R$ has no effect on the blend and the disagreement remains. Matching the zeros is thus necessary for a consistent blend but does not make it accurate. The switching force guarantees that the motion follows the chosen energy; whether that energy describes the material is a separate question. The numerical output below lists the values of the model and of the def2-TZVP calculations.

## Numbers as computed

```
neighbour distance, rough input: 2.80 A
Born-Mayer range, rough input: 0.32 A
Madelung constant: 1.7476
Born-Mayer strength: 1080.3 eV
ZBL screening length: 0.1282 A
switching window: 0.80 to 1.60 A
top of V_E barrier: 662.7 eV at 0.073 A
r(A)   S      V_R(eV)  V_E(eV)  V(eV)   F_mix, F_sw (eV/A)
0.8  0.0000   108.06    70.68   108.06   452.58    0.00
1.0  0.1035    49.19    33.07    47.52   177.72   21.25
1.2  0.5000    24.22    13.41    18.81    75.69   25.34
1.4  0.8965    12.64     3.31     4.28    35.60   12.30
1.6  1.0000     6.92    -1.72    -1.72    17.12    0.00
largest F_sw: 26.29 eV/A at 1.137 A
F_sw share of full force there: 21.2 %
energy step D: 11.974 eV = 0.4400 hartree
D for window 1.15 to 1.25 A: 10.827 eV
V_R - V_E at 1.2 A: 10.813 eV
masses Na, Cl: 22.990, 35.45 u; reduced: 13.946 u
Na recoil energy: 300.0 eV
relative kinetic energy at start: 181.98 eV
total relative energy: 177.01 eV
D / total relative energy: 6.76 %
turning point, full force: 0.6871 A
turning point, F_sw omitted: 0.6728 A
largest K+V error, full force: 3.8e-06 eV
largest K+V error, F_sw omitted: 11.974 eV
K+V error after exit, F_sw omitted: 1.7e-07 eV
impact parameter: 0.40 A
deflection, full force: 95.19 deg
deflection, F_sw omitted: 94.43 deg
Verlet 0.010 fs, K+V error full/omitted: 0.00189 / 11.976 eV
Verlet 0.005 fs, K+V error full/omitted: 0.00047 / 11.975 eV
three atoms, largest K+V error, omitted: 11.974 eV
loop: r 1.0 to 1.5 A, s 1.7 to 0.7 A, and back
loop work, full force: -5.6e-09 eV
loop work, switch gradient omitted: -7.166 eV
neglected: frozen other ions, energy change 5.32 eV
neglected: electronic loss, rough 5.5 eV
neglected: thermal energy at 300 K 0.039 eV
HF neutral atoms minus ions: -2.80 eV
D with that shift added to V_R: 9.18 eV
pair energy at 1.2 A, HF / blend: 22.56 / 18.81 eV
pair energy at 1.6 A, HF / blend: 0.94 / -1.72 eV
```
